# Why strong absorption can lower the loss of a phase-change coupler: verification in Python

```python
"""
Result under test: a lossless waveguide 1 coupled to an absorbing waveguide 2
loses power at the rate 2*kappa^2*gamma/(gamma^2+delta^2) when absorption or
detuning is strong; phase matched, this is 2*kappa^2/gamma.
Model: a' = i kappa b,  b' = i kappa a + (i delta - gamma) b, a(0)=1, b(0)=0.
kappa: coupling; gamma: amplitude absorption rate; delta: beta2 - beta1.
Lengths are in micrometres, rates in 1/micrometre; |a|^2, |b|^2 are powers.
"""
import numpy as np
from scipy.linalg import expm, eigh, eigvals
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def matrix(kappa, gamma, delta=0.0):
    return np.array([[0, 1j*kappa], [1j*kappa, 1j*delta - gamma]])


def fields(kappa, gamma, delta, z):
    return expm(matrix(kappa, gamma, delta)*z)[:, 0]


def total_loss(kappa, gamma, delta, z):
    return 1 - np.sum(np.abs(fields(kappa, gamma, delta, z))**2)


def slow_rate(kappa, gamma, delta=0.0):
    return -2*np.max(eigvals(matrix(kappa, gamma, delta)).real)


def decibel(loss):
    return -10*np.log10(1 - loss)


# Closed solution against the matrix exponential, with and without detuning
for kap, gam, det, z in [(0.05, 0.4, 0, 30), (0.05, 0.03, 0.02, 45),
                         (0.2, 0.5, -0.3, 8)]:
    g = gam - 1j*det
    s = np.sqrt(g*g/4 - kap**2 + 0j)
    a_formula = np.exp(-g*z/2)*(np.cosh(s*z) + g/(2*s)*np.sinh(s*z))
    b_formula = 1j*kap*np.exp(-g*z/2)*np.sinh(s*z)/s
    assert np.allclose(fields(kap, gam, det, z), [a_formula, b_formula],
                       rtol=1e-8, atol=1e-10)
    absorbed = quad(lambda x: 2*gam*abs(fields(kap, gam, det, x)[1])**2,
                    0, z, epsabs=1e-9, limit=200)[0]
    assert abs(absorbed - total_loss(kap, gam, det, z)) < 1e-7

# Long-length decay: turning point, inverse law, and detuned law
scan = np.linspace(0.5, 6, 1101)
rates = np.array([slow_rate(1.0, x) for x in scan])
turning_ratio = scan[np.argmax(rates)]
assert abs(turning_ratio - 2) < 0.011
assert abs(slow_rate(1, 1.2) - 1.2) < 1e-8
assert abs(slow_rate(1, 3) - 2/(1.5 + np.sqrt(1.25))) < 1e-8
for gam, det in [(20, 0), (40, 0), (20, 15), (5, 30)]:
    law = 2*gam/(gam**2 + det**2)
    assert abs(slow_rate(1, gam, det)/law - 1) < 0.01
detuned_peak = minimize_scalar(lambda x: -slow_rate(1, x, 20),
                               bounds=(2, 100), method="bounded").x
assert abs(detuned_peak/20 - 1) < 0.02

# Entrance correction in the weak-transfer limit
for gam, det in [(0.4, 0), (0.4, 0.8)]:
    g = gam - 1j*det
    weak = 2*gam*0.001**2/abs(g)**2*(40 - 2*(1/g).real + 1/(2*gam))
    assert abs(total_loss(0.001, gam, det, 40)/weak - 1) < 1e-3

# Worked example: round model parameters
wavelength = 1.55
k0 = 2*np.pi/wavelength
kappa = 0.05
length = np.pi/(2*kappa)
k_film = 0.1
gamma = k0*k_film
mismatch = 0.2
delta = k0*mismatch
a_out, b_out = fields(kappa, gamma, 0, length)
loss = total_loss(kappa, gamma, 0, length)
rate_law = 2*kappa**2/gamma
power_estimate = (1 + 3*(kappa/gamma)**2)*np.exp(-rate_law*length)
assert abs(power_estimate/(1 - loss) - 1) < 0.01
assert abs(abs(b_out/a_out)**2/(kappa/gamma)**2 - 1) < 0.05
weak_gamma = 1e-3*kappa
assert abs(total_loss(kappa, weak_gamma, 0, length)
           / (weak_gamma*length) - 1) < 0.01
loss_scan = np.array([total_loss(kappa, x*kappa, 0, length)
                      for x in np.geomspace(0.01, 20, 300)])
slope_signs = np.sign(np.diff(loss_scan))
assert np.count_nonzero(np.diff(slope_signs)) == 1
worst_gamma = minimize_scalar(
    lambda x: -total_loss(kappa, x, 0, length),
    bounds=(0.01*kappa, 10*kappa), method="bounded",
    options={"xatol": 1e-8}).x
worst_loss = total_loss(kappa, worst_gamma, 0, length)
assert loss < worst_loss
detuned_loss = total_loss(kappa, gamma, delta, length)
detuned_double = total_loss(kappa, 2*gamma, delta, length)
assert detuned_loss < loss and detuned_double > detuned_loss

print("Phase-matched example")
print(f"wavelength = {wavelength*1000:.0f} nm; kappa = {kappa:.3f} 1/um")
print(f"full transfer length = {length:.3f} um")
print(f"film imaginary effective index = {k_film:.3f}")
print(f"gamma = {gamma:.4f} 1/um; gamma/kappa = {gamma/kappa:.3f}")
print(f"isolated loaded guide loss = {20*gamma/np.log(10):.3f} dB/um")
print(f"build-up length 1/gamma = {1/gamma:.3f} um")
print(f"(kappa/gamma)^2 = {(kappa/gamma)**2:.5f}")
print(f"exit power ratio guide 2/guide 1 = {abs(b_out/a_out)**2:.5f}")
print(f"exit powers: guide 1 = {abs(a_out)**2:.4f}, "
      f"guide 2 = {abs(b_out)**2:.5f}")
print(f"inverse-law loss rate = {rate_law:.5f} 1/um")
print(f"exact slow loss rate = {slow_rate(kappa, gamma):.5f} 1/um")
print(f"total power: exact = {1-loss:.4f}, estimate = {power_estimate:.4f}")
print(f"total loss = {loss:.4f} = {decibel(loss):.3f} dB")
print(f"long-length turning point gamma/kappa = {turning_ratio:.3f}")
print(f"worst gamma/kappa at this length = {worst_gamma/kappa:.3f}")
print(f"worst imaginary effective index = {worst_gamma/k0:.4f}")
print(f"worst total loss = {worst_loss:.4f} = {decibel(worst_loss):.3f} dB")
print("Total loss at other film absorptions (phase matched)")
for k_value in [0.001, 0.01, 0.05, 0.1, 0.2]:
    value = total_loss(kappa, k0*k_value, 0, length)
    print(f"imag. index {k_value:.3f}: loss {value:.4f} = "
          f"{decibel(value):.3f} dB")
print(f"With real index mismatch {mismatch:.2f}: delta = {delta:.4f} 1/um")
print(f"detuned loss, imag. index {k_film:.1f} = {decibel(detuned_loss):.3f} dB")
print(f"detuned loss, imag. index {2*k_film:.1f} = "
      f"{decibel(detuned_double):.3f} dB")

# Scalar TE wave equation for two slabs; no coupled-mode assumption
dx, width, gap, margin = 0.02, 0.4, 0.44, 1.5
core, cladding = 2.4, 1.5
points = int(round((2*margin + 2*width + gap)/dx))
x = (np.arange(points) + 0.5)*dx
in_one = (x > margin) & (x < margin + width)
in_two = (x > margin + width + gap) & (x < margin + 2*width + gap)


def wave_operator(index_one, index_two):
    index = np.full(points, cladding, dtype=complex)
    index[in_one] = index_one
    index[in_two] = index_two
    return (np.diag(k0**2*index**2 - 2/dx**2)
            + np.diag(np.full(points-1, 1/dx**2), 1)
            + np.diag(np.full(points-1, 1/dx**2), -1))


def propagation_constants(index_one, index_two, count):
    squares = eigvals(wave_operator(index_one, index_two))
    return np.sqrt(squares[np.argsort(-squares.real)[:count]])


pair = propagation_constants(core, core, 2)
slab_kappa = (pair[0] - pair[1]).real/2
values, vectors = eigh(wave_operator(core, cladding).real)
beta_one, mode_one = np.sqrt(values[-1]), vectors[:, -1]


def slab_comparison(index_two):
    beta_two = propagation_constants(cladding, index_two, 1)[0]
    supermodes = propagation_constants(core, index_two, 2)
    wave_rate = 2*np.min(supermodes.imag)
    model_rate = slow_rate(slab_kappa, beta_two.imag,
                           beta_two.real - beta_one)
    return beta_two.imag, wave_rate, model_rate


print("Wave-equation check: two slabs, no coupled-mode assumption")
print(f"core/cladding index {core}/{cladding}; width {width} um; gap {gap} um")
print(f"slab kappa = {slab_kappa:.5f} 1/um")
wave_rates = {}
for k_core in [0.01, 0.05, 0.1, 0.2]:
    slab_gamma, wave_rate, model_rate = slab_comparison(core + 1j*k_core)
    wave_rates[k_core] = wave_rate
    print(f"core k {k_core:.2f}: gamma {slab_gamma:.4f}, wave rate "
          f"{wave_rate:.5f}, model {model_rate:.5f} 1/um")
    if k_core <= 0.1:
        # Direct tail absorption and changed mode shape limit the agreement
        assert abs(wave_rate/model_rate - 1) < 0.10
assert wave_rates[0.05] > wave_rates[0.1] > wave_rates[0.2]
_, detuned_wave, detuned_model = slab_comparison(core + mismatch + 0.1j)
assert detuned_wave < 0.5*wave_rates[0.1]
print(f"core index raised by {mismatch}, k 0.10: wave rate "
      f"{detuned_wave:.5f}, model {detuned_model:.5f} 1/um")

# Sizes of effects omitted by the simple model
tail_fraction = np.sum(mode_one[in_two]**2)
tail_rate = k0**2*2*core*k_film/beta_one*tail_fraction
overlap = abs(np.dot(mode_one, mode_one[::-1]))
effective_index = beta_one/k0
edge_reflection = abs(1j*k_film/(2*effective_index + 1j*k_film))**2
background_db_cm = 2.0
background_loss = background_db_cm*length*1e-4
input_mw, oxide_conductivity = 1.0, 1.4
sink_distance, source_radius = 2.0, 0.2
heat_per_metre = rate_law*1e6*input_mw*1e-3
temperature_rise = (heat_per_metre/(2*np.pi*oxide_conductivity)
                    * np.log(2*sink_distance/source_radius))
print("Neglected effects")
print(f"direct tail absorption = {tail_rate:.6f} 1/um, "
      f"{100*tail_rate/rate_law:.2f} % of inverse-law rate")
print(f"mode overlap: amplitude {overlap:.4f}, power {overlap**2:.5f}")
print(f"slab effective index = {effective_index:.4f}")
print(f"film-edge power reflection in guide 2 = {edge_reflection:.6f}")
print(f"background {background_db_cm:.1f} dB/cm gives {background_loss:.5f} dB")
print(f"heating inputs: {input_mw:.1f} mW, {oxide_conductivity:.1f} W/(m K), "
      f"sink {sink_distance:.1f} um, radius {source_radius:.1f} um")
print(f"heat per length = {heat_per_metre:.3f} W/m; "
      f"temperature rise = {temperature_rise:.2f} K")
print("all tests passed")
```

Running it gives:

```
Phase-matched example
wavelength = 1550 nm; kappa = 0.050 1/um
full transfer length = 31.416 um
film imaginary effective index = 0.100
gamma = 0.4054 1/um; gamma/kappa = 8.107
isolated loaded guide loss = 3.521 dB/um
build-up length 1/gamma = 2.467 um
(kappa/gamma)^2 = 0.01521
exit power ratio guide 2/guide 1 = 0.01570
exit powers: guide 1 = 0.6963, guide 2 = 0.01093
inverse-law loss rate = 0.01233 1/um
exact slow loss rate = 0.01253 1/um
total power: exact = 0.7073, estimate = 0.7097
total loss = 0.2927 = 1.504 dB
long-length turning point gamma/kappa = 2.000
worst gamma/kappa at this length = 1.400
worst imaginary effective index = 0.0173
worst total loss = 0.6311 = 4.331 dB
Total loss at other film absorptions (phase matched)
imag. index 0.001: loss 0.1166 = 0.538 dB
imag. index 0.010: loss 0.5790 = 3.757 dB
imag. index 0.050: loss 0.4612 = 2.685 dB
imag. index 0.100: loss 0.2927 = 1.504 dB
imag. index 0.200: loss 0.1672 = 0.795 dB
With real index mismatch 0.20: delta = 0.8107 1/um
detuned loss, imag. index 0.1 = 0.337 dB
detuned loss, imag. index 0.2 = 0.412 dB
Wave-equation check: two slabs, no coupled-mode assumption
core/cladding index 2.4/1.5; width 0.4 um; gap 0.44 um
slab kappa = 0.04956 1/um
core k 0.01: gamma 0.0384, wave rate 0.03724, model 0.03838 1/um
core k 0.05: gamma 0.1920, wave rate 0.02763, model 0.02756 1/um
core k 0.10: gamma 0.3843, wave rate 0.01328, model 0.01300 1/um
core k 0.20: gamma 0.7707, wave rate 0.00699, model 0.00640 1/um
core index raised by 0.2, k 0.10: wave rate 0.00302, model 0.00253 1/um
Neglected effects
direct tail absorption = 0.000370 1/um, 3.00 % of inverse-law rate
mode overlap: amplitude 0.0613, power 0.00376
slab effective index = 2.1153
film-edge power reflection in guide 2 = 0.000558
background 2.0 dB/cm gives 0.00628 dB
heating inputs: 1.0 mW, 1.4 W/(m K), sink 2.0 um, radius 0.2 um
heat per length = 12.335 W/m; temperature rise = 4.20 K
all tests passed
```
